\section*{Quartic anisotropy and the zero-field spin-orbit-torque instability of a perpendicular macrospin}

\section{Problem}

A thin magnetic film is uniformly magnetized along the unit vector $\mathbf m$. Its polar angle $\theta$ is measured from the film normal $z$ and its azimuth $\phi$ from the current direction $x$. The anisotropy energy density is
\begin{equation}
E(\theta)=K_1\sin^2\theta+K_2\sin^4\theta ,\qquad K_1>0,
\label{eq:E}
\end{equation}
where $K_1$ already contains the demagnetizing energy of the magnetic layer in its actual shape. A current in an adjacent heavy metal supplies spins polarized along $\boldsymbol\sigma=\hat{\mathbf y}$. Their damping-like torque is represented by the effective field $B_D\,\boldsymbol\sigma\times\mathbf m$, with $B_D\ge 0$ in tesla. There is no applied field, field-like torque or thermal noise. The drive $B_D$ is raised slowly from zero, starting at $\mathbf m=\hat{\mathbf z}$.

\begin{enumerate}
\item Find the tilted equilibrium and show that it stays in the plane normal to $\boldsymbol\sigma$.
\item Find the condition for its loss of stability, allowing perturbations out of that plane.
\item Obtain the critical drive $B_c$ for $K_2=0$, and its change to first order in $K_2$. Find the size of the next correction.
\item Evaluate $B_c$ for $M_s=1.0$ MA/m, $K_1=100$ kJ/m$^3$ and $K_2=10$ kJ/m$^3$, and judge whether the shift would be visible in a small device.
\end{enumerate}

\section{Solution}

\subsection{Equation of motion and equilibrium}

Let $\gamma>0$ be the gyromagnetic ratio, $\alpha>0$ the Gilbert damping and $\mathbf B$ the total effective field, drive included. The equation of motion is
\begin{equation}
\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m}.
\end{equation}
Take the cross product of $\mathbf m$ with both sides. Since $\mathbf m\cdot\dot{\mathbf m}=0$, we have $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$, so
\[
\mathbf m\times\dot{\mathbf m}=-\gamma\,\mathbf m\times(\mathbf m\times\mathbf B)-\alpha\dot{\mathbf m}.
\]
Substituting this into the damping term gives
\begin{equation}
(1+\alpha^2)\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B-\alpha\gamma\,\mathbf m\times(\mathbf m\times\mathbf B).
\label{eq:LL}
\end{equation}
The drive enters the first term as $-\gamma B_D\,\mathbf m\times(\boldsymbol\sigma\times\mathbf m)=-\gamma B_D[\boldsymbol\sigma-\mathbf m(\mathbf m\cdot\boldsymbol\sigma)]$. With this sign convention it pushes $\mathbf m$ towards $-\hat{\mathbf y}$.

The tangent unit vectors are
\[
\mathbf e_\theta=(\cos\theta\cos\phi,\cos\theta\sin\phi,-\sin\theta),\qquad
\mathbf e_\phi=(-\sin\phi,\cos\phi,0),
\]
and $\boldsymbol\sigma\times\mathbf m=(m_z,0,-m_x)=(\cos\theta,0,-\sin\theta\cos\phi)$. Its projections are
\begin{align}
\mathbf e_\theta\cdot(\boldsymbol\sigma\times\mathbf m)&=\cos^2\theta\cos\phi+\sin^2\theta\cos\phi=\cos\phi,\\
\mathbf e_\phi\cdot(\boldsymbol\sigma\times\mathbf m)&=-\cos\theta\sin\phi .
\end{align}
The anisotropy contributes $-E'(\theta)/M_s$ along $\mathbf e_\theta$, where a prime means $d/d\theta$. Therefore
\begin{equation}
B_\theta=-\frac{E'(\theta)}{M_s}+B_D\cos\phi,\qquad
B_\phi=-B_D\cos\theta\sin\phi .
\label{eq:B}
\end{equation}
Because $\mathbf m\times\mathbf e_\theta=\mathbf e_\phi$ and $\mathbf m\times\mathbf e_\phi=-\mathbf e_\theta$, equation (\ref{eq:LL}) becomes
\begin{equation}
\dot\theta=\frac{\gamma}{1+\alpha^2}(B_\phi+\alpha B_\theta),\qquad
\sin\theta\,\dot\phi=\frac{\gamma}{1+\alpha^2}(-B_\theta+\alpha B_\phi).
\label{eq:polar}
\end{equation}

The determinant of the coefficients of $B_\theta$ and $B_\phi$ in the two brackets is $1+\alpha^2\neq0$, so rest requires $B_\theta=B_\phi=0$. For $0<\theta<90^\circ$ the second condition gives $\sin\phi=0$. The first then needs $E'=M_sB_D\cos\phi$. As $E'>0$ at small tilt, $\phi=0$: the magnetization lies in the $xz$ plane, and
\begin{equation}
M_sB_D=E'(\theta)=\sin2\theta\,(K_1+2K_2\sin^2\theta).
\label{eq:balance}
\end{equation}
This follows from (\ref{eq:E}) because $4K_2\sin^3\theta\cos\theta=2K_2\sin2\theta\sin^2\theta$. For a weak drive $\theta\simeq M_sB_D/(2K_1)$, so to first order in the drive the tilt contains no information about $K_2$.

\subsection{Which instability comes first?}

Equation (\ref{eq:balance}) has no solution on this branch once $M_sB_D$ exceeds the maximum of $E'$. That alone does not fix the threshold, since the state might become unstable to motion out of the plane at a smaller drive. To decide, perturb it by $\delta\theta$ and by the transverse displacement $u=\sin\theta\,\delta\phi$. To first order, (\ref{eq:B}) gives
\begin{equation}
\delta B_\theta=-a\,\delta\theta,\quad \delta B_\phi=-b\,u,\qquad
a=\frac{E''(\theta)}{M_s},\quad b=B_D\cot\theta .
\end{equation}
The factor $\cos\phi$ contributes only at second order. Insertion into (\ref{eq:polar}) yields
\begin{equation}
\frac{d}{dt}\begin{pmatrix}\delta\theta\\u\end{pmatrix}
=\frac{\gamma}{1+\alpha^2}
\begin{pmatrix}-\alpha a&-b\\a&-\alpha b\end{pmatrix}
\begin{pmatrix}\delta\theta\\u\end{pmatrix}.
\label{eq:J}
\end{equation}
The trace and determinant of the full matrix are
\begin{equation}
T=-\frac{\alpha\gamma(a+b)}{1+\alpha^2},\qquad
D=\frac{\gamma^2(\alpha^2ab+ab)}{(1+\alpha^2)^2}=\frac{\gamma^2ab}{1+\alpha^2}.
\end{equation}
Both eigenvalues have negative real parts exactly when $T<0$ and $D>0$. From (\ref{eq:balance}),
\begin{equation}
b=\frac{2\cos^2\theta\,(K_1+2K_2\sin^2\theta)}{M_s},
\end{equation}
which is positive for $\theta<90^\circ$ if $K_2>-K_1/2$. The state is then stable for $a>0$ and unstable for $a<0$. At small tilt $a\simeq2K_1/M_s>0$, so stability is first lost where $E''=0$, at the maximum of $E'$. Within this model the threshold is independent of $\alpha$ for every $\alpha>0$, and
\begin{equation}
B_c=\frac{1}{M_s}\max_{\theta}E'(\theta).
\label{eq:max}
\end{equation}

\subsection{The first-order shift and its remainder}

For $K_2=0$, $E'=K_1\sin2\theta$ is largest at $45^\circ$, so $B_c=K_1/M_s$. This is half the small-angle anisotropy field $2K_1/M_s$.

For small $K_2$ write $\theta=\pi/4+\delta$. Then $\sin2\theta=\cos2\delta$ and $2\sin^2\theta=1-\cos2\theta=1+\sin2\delta$, so
\begin{align}
E'&=K_1\cos2\delta+K_2\cos2\delta\,(1+\sin2\delta)\nonumber\\
&=K_1(1-2\delta^2)+K_2(1+2\delta)+O(K_1\delta^4,K_2\delta^2).
\label{eq:delta}
\end{align}
Setting the derivative with respect to $\delta$ to zero gives $-4K_1\delta+2K_2=0$, or $\delta=K_2/(2K_1)$. The neglected terms are then of third order or higher in $K_2$. Substitution gives
\begin{equation}
M_sB_c=K_1+K_2-\frac{K_2^2}{2K_1}+\frac{K_2^2}{K_1}+O(K_2^3),
\end{equation}
and therefore
\begin{equation}
\boxed{B_c=\frac{K_1+K_2}{M_s}+\frac{K_2^2}{2K_1M_s}+O(K_2^3).}
\label{eq:result}
\end{equation}
The critical angle moves at first order, but the quadratic torque has zero slope at $45^\circ$, so this motion affects $B_c$ only at second order. The linear shift is simply the quartic torque evaluated at the old critical angle.

The sum $K_1+K_2$ is also the energy density difference between the equator and the pole. To first order the threshold therefore follows the full anisotropy barrier, whereas the small-angle anisotropy field follows $K_1$ alone.

\subsection{Arbitrary strength of the quartic term}

Let $x=2\theta$, $A=K_1+K_2$ and $c=\cos x$. Since $2\sin^2\theta=1-\cos x$,
\begin{equation}
E'=K_1\sin x+K_2\sin x(1-\cos x)=A\sin x-\frac{K_2}{2}\sin2x .
\label{eq:x}
\end{equation}
Its stationary points satisfy $A\cos x-K_2\cos2x=0$, or
\begin{equation}
q(c)=2K_2c^2-Ac-K_2=0.
\end{equation}
At the ends of the interval, $q(1)=-K_1<0$ and $q(-1)=K_1+2K_2>0$ when $K_2>-K_1/2$. A polynomial of degree at most two with opposite signs at the ends has one root between them. As $E'$ vanishes at $x=0$ and $x=\pi$ and is positive between, that root is the maximum. For $K_2\neq0$ the product of the two roots is $-1/2$, so the root inside the interval is the one of smaller magnitude:
\begin{equation}
\cos2\theta_c=\frac{A-\sqrt{A^2+8K_2^2}}{4K_2}
=-\frac{2K_2}{A+\sqrt{A^2+8K_2^2}} .
\label{eq:angle}
\end{equation}
The last form also covers $K_2=0$. Equations (\ref{eq:x}) and (\ref{eq:angle}) give $B_c$ without expansion.

Two consequences follow. First, a maximum cannot be smaller than the value at $45^\circ$, so $(K_1+K_2)/M_s$ is a lower bound on $B_c$ for either sign of $K_2$ in the stated range. Secondly, for $K_2\gg K_1$, (\ref{eq:angle}) tends to $-1/2$. Then $\theta_c\to60^\circ$ and
\[
M_sB_c\to K_2\left(\frac{\sqrt3}{2}+\frac{\sqrt3}{4}\right)=\frac{3\sqrt3}{4}K_2\simeq1.30K_2 ,
\]
so the linear formula is about 23\% too low relative to the full value. For $K_2<-K_1/2$ the torque in (\ref{eq:balance}) changes sign before the equator, and the argument for a single maximum fails.

The names of the constants need care. If instead $E=-K_{1c}\cos^2\theta-K_{2c}\cos^4\theta$, use $\cos^4\theta=1-2\sin^2\theta+\sin^4\theta$ to find $K_1=K_{1c}+2K_{2c}$ and $K_2=-K_{2c}$, apart from a constant energy. Their sum is $K_{1c}+K_{2c}$, so the first-order threshold keeps its form although the individual constants differ.

\subsection{Numerical example}

The quantity $K_1/M_s$ is $10^5/10^6=0.100$ T, or 100 mT. The linear shift is $10^4/10^6=0.010$ T, giving 110 mT. The quadratic term adds $(0.1)^2/2\times100=0.5$ mT. For the full result, (\ref{eq:angle}) gives
\[
\cos2\theta_c=-\frac{20}{110+\sqrt{110^2+8\times10^2}}=-0.0895,
\qquad \theta_c=47.57^\circ,
\]
and (\ref{eq:x}) gives $B_c=110.45$ mT. The first-order formula is 0.41\% below this value. At $K_2/K_1=0.3$ it is 2.45\% below, and at $-0.2$ it is 2.83\% below. The same sign of error in both cases agrees with the lower bound.

To convert the drive to a current density $J$, take a magnetic thickness $t=1$ nm and a spin Hall angle of magnitude $\theta_{\rm SH}=0.30$. Absorption of the whole spin current supplies angular momentum $\hbar\theta_{\rm SH}J/(2e)$ per area and time to a layer holding $M_st/\gamma$ per area. The resulting rate is $\gamma B_D$, so
\begin{equation}
J=\frac{2eM_st}{\hbar\theta_{\rm SH}}B_D .
\end{equation}
The threshold becomes $1.12\times10^8$ A/cm$^2$, compared with $1.01\times10^8$ A/cm$^2$ for $K_2=0$.

\subsection{What the threshold does and does not mean}

Loss of the tilted state is not deterministic reversal. Near $-\hat{\mathbf y}$ put $\mathbf m\simeq(\xi,-1,\zeta)$ and $B_A=2(K_1+2K_2)/M_s$. In Cartesian form the anisotropy field is $B_A\zeta\hat{\mathbf z}$ and the drive is $B_D(\zeta,0,-\xi)$. Equation (\ref{eq:LL}) then gives
\begin{align}
\frac{1+\alpha^2}{\gamma}\dot\xi&=-B_D\xi+(B_A+\alpha B_D)\zeta,\\
\frac{1+\alpha^2}{\gamma}\dot\zeta&=-\alpha B_D\xi+(\alpha B_A-B_D)\zeta .
\end{align}
The coefficient matrix has trace $\alpha B_A-2B_D$ and determinant $(1+\alpha^2)B_D^2>0$. The side state is thus stable for $B_D>\alpha(K_1+2K_2)/M_s$, which is 6 mT for $\alpha=0.05$. Integration of the motion at $1.02B_c$, started from the critical tilt, ended with $m_y<-0.99$. After switch-off, $-\hat{\mathbf y}$ lies on the equator, where $+z$ and $-z$ are equivalent. Without noise the final bit is set only by the small, decaying displacement from $-\hat{\mathbf y}$ left at switch-off; for steps of $1.02B_c$ and $\alpha=0.05$ it alternates with pulse length about every 0.5 ns. The equations are unchanged by a rotation through $\pi$ about $y$, so a start from $-\hat{\mathbf z}$ gives the mirror result. This model therefore cannot write a chosen bit independently of the initial state.

Between 6 mT and $B_c$ three states are stable: the tilted state, its mirror image near $-\hat{\mathbf z}$, and the side state. This coexistence also explains why the ramp must be slow. At zero drive $a=b=2K_1/M_s$, and perturbations decay in
\[
\frac{(1+\alpha^2)M_s}{2\alpha\gamma K_1}=0.57\ \text{ns}.
\]
Near threshold $a\to0$ and relaxation becomes slower still. For a weak sudden step with little damping, (\ref{eq:J}) describes a circle about the new equilibrium, so $\mathbf m$ overshoots to twice the equilibrium tilt. At larger drive such overshoot can carry it into the basin of $-\hat{\mathbf y}$. In a scan of sudden steps with spacing $0.02B_c$ and $\alpha=0.05$, the lowest drive that did so was 93 mT, or $0.84B_c$. A finer spacing lowers this to $0.83B_c$. Unlike $B_c$, this value depends on the damping: it is about $0.81B_c$ for $\alpha=0.01$ and $0.93B_c$ for $\alpha=0.3$.

\subsection{Comparison with a real device}

The parameters are rough values for a tungsten/CoFeB/MgO dot. Take a diameter of 40 nm and a 4 nm tungsten layer. Here $K_1=100$ kJ/m$^3$ must be the value for the dot itself. A uniformly magnetized disc of this size has a weaker demagnetizing field than an extended film, which raises $K_1$ by about 69 kJ/m$^3$. A value measured on the unpatterned film therefore cannot be inserted directly: the correction is much larger than $K_2$. The current density is high for practical use. With resistivity 200 $\mu\Omega\,$cm and interface heat conductance 100 MW/(m$^2$K), steady Joule heating would raise the film about 100 K above its substrate, so treating $K_1$ and $M_s$ as fixed is doubtful.

Temperature matters even without heating. At 300 K the zero-drive barrier is $33\,k_BT$, low for long-term storage. Treating the drive as a tilt of the energy within the $xz$ plane, the remaining barrier equals $k_BT$ at 99 mT. This is an estimate, because the drive is not the gradient of an energy for general motion. It lies 11 mT below $B_c$, as much as the whole quartic shift. Longer pulses escape at still lower drive: with thermal noise at 300 K and $\alpha=0.05$, about a third of trajectories started at the tilted equilibrium cross the equator within 10 ns at 90 mT, where the barrier is $2.5\,k_BT$.

A field-like torque also breaks the coplanar assumption. With an added field $+0.1B_D\hat{\mathbf y}$ and $\alpha=0.05$, the linearized motion becomes unstable at 97 mT through a growing oscillation at 3.5 GHz; with the opposite sign the threshold is 110.6 mT. The Oersted field alone, estimated as $\mu_0Jd/2$ for metal thickness $d$, is 2.8 mT, or $0.025B_D$. The oscillatory instability depends strongly on damping. A field $+0.025B_D\hat{\mathbf y}$ moves the threshold only to 110.3 mT for $\alpha=0.05$, but to 104 mT for $\alpha=0.02$ and 92 mT for $\alpha=0.01$; with $+0.1B_D\hat{\mathbf y}$ and $\alpha=0.01$ it is 58 mT. The damping-independent threshold (\ref{eq:max}) thus requires such fields to be small on a scale set by $\alpha$. Finally, the wall width $\pi\sqrt{A_{\rm ex}/K_1}=38$ nm, for exchange stiffness $A_{\rm ex}=15$ pJ/m, is close to the dot diameter. This comparison does not by itself guarantee uniform rotation here, and in much larger dots reversal through a domain wall becomes possible.

A single measured threshold would thus not isolate a 10 mT contribution from $K_2$. That would require $K_1$, $M_s$ and the conversion from current to $B_D$ to be known to much better than 10\%, as well as control of pulse shape, temperature and field-like torque. The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Ms = 1.00 MA/m; K1 = 100.0 kJ/m3; K2 = 10.0 kJ/m3
magnet thickness = 1.0 nm; diameter = 40 nm
heavy-metal thickness = 4.0 nm
damping = 0.050; spin Hall angle magnitude = 0.30
temperature = 300 K; exchange stiffness = 15.0 pJ/m
resistivity = 200 microohm cm
interface heat conductance = 100 MW/(m2 K)
threshold without K2 = 100.000 mT
first-order threshold = 110.000 mT
second-order threshold = 110.500 mT
full coplanar threshold = 110.450 mT
critical angle = 47.566 deg
measured first coefficient = 0.99995 (dimensionless)
measured second coefficient = 0.49999 (dimensionless)
cosine-convention first coefficient = 0.99995 (dimensionless)
K2/K1 = -0.20: full Bc Ms/K1 = 0.82333, first-order error = -2.83 %
K2/K1 = -0.10: full Bc Ms/K1 = 0.90547, first-order error = -0.60 %
K2/K1 = +0.05: full Bc Ms/K1 = 1.05119, first-order error = -0.11 %
K2/K1 = +0.10: full Bc Ms/K1 = 1.10450, first-order error = -0.41 %
K2/K1 = +0.20: full Bc Ms/K1 = 1.21613, first-order error = -1.33 %
K2/K1 = +0.30: full Bc Ms/K1 = 1.33261, first-order error = -2.45 %
current density without K2 = 1.013e+08 A/cm2
current density at full threshold = 1.119e+08 A/cm2
zero-drive relaxation time = 0.569 ns
state along -y stable above = 6.00 mT
sudden step: lowest escaping drive in scan = 92.8 mT
same, fraction of full threshold = 0.84 (scan spacing 0.02)
field-like ratio +0.10: instability = 96.83 mT
same, oscillation frequency = 3.46 GHz
field-like ratio -0.10: instability = 110.56 mT
zero-drive barrier = 33.4 kT
coplanar barrier equals kT at = 99.4 mT
Oersted field at threshold = 2.81 mT
Oersted/damping-like ratio = 0.0255
interface-limited temperature rise = 100 K
domain-wall width = 38.5 nm
\end{verbatim}
